# Film thickness for a thermal subband spacing, with the finite-barrier correction

## Two standing waves

Take one electron in a flat film with impenetrable walls at $z=0$ and $z=L$. Its lowest state fits half a wavelength across the film and the next state fits a whole one. The second wavenumber is twice the first. Kinetic energy goes as the square of the wavenumber, so the second energy is four times the first and the spacing is three times the lowest energy:

$$E_2-E_1=4E_1-E_1=3E_1 .$$

The spacing therefore equals the thermal energy when $E_1=k_BT/3$. Here thermal energy means $k_BT$, not the mean kinetic energy $3k_BT/2$.

To turn this into a thickness, assume an isotropic effective mass $m$, a parabolic band and a flat potential inside the film. Motion in the plane is free and adds the same kinetic energy to every subband at a given in-plane wavevector, so it drops out of the spacing. Across the film,

$$-\frac{\hbar^2}{2m}\psi''=E\psi,\qquad \psi(0)=\psi(L)=0 .$$

The first wall condition selects $\psi\propto\sin kz$. The second requires $kL=n\pi$ with $n=1,2,\dots$, and hence

$$E_n=\frac{\hbar^2\pi^2n^2}{2mL^2},\qquad E_2-E_1=\frac{3\pi^2\hbar^2}{2mL^2}.$$

Setting the spacing equal to $k_BT$ and solving for the length gives

$$L_*^2=\frac{3\pi^2\hbar^2}{2mk_BT},\qquad L_*=\pi\hbar\sqrt{\frac{3}{2mk_BT}} .$$

For GaAs take $m=0.067\,m_0$, where $m_0$ is the free-electron mass, and $T=300$ K. Then $\hbar^2/(2m)=0.5687$ eV nm², $k_BT=25.85$ meV, and

$$L_*=\sqrt{\frac{3\pi^2(0.5687\ \text{eV nm}^2)}{0.02585\ \text{eV}}}
=\sqrt{\frac{16.837}{0.02585}}\ \text{nm}=25.5\ \text{nm},$$

or 482 bohr. The two edges lie at 8.62 and 34.47 meV above the band edge of the film material.

The thickness varies as $(mT)^{-1/2}$: a lighter electron or a colder film meets the criterion at a greater thickness. The two changes can oppose each other. A mass of $0.2\,m_0$ at 77 K gives 29.2 nm, because the lower temperature outweighs the heavier mass.

## What the criterion says about occupation

A spacing of $k_BT$ does not empty the second subband. With two spin states, the number of in-plane states per unit area and energy is $m/(\pi\hbar^2)$ above each edge, the same for every subband. Let $\mu$ be the chemical potential and measure energy from the edge in units of $k_BT$, so that $x=(E-E_n)/k_BT$. The sheet density in subband $n$ is

$$N_n=g\int_0^\infty\frac{dx}{1+e^{x-\eta_n}},\qquad
g=\frac{mk_BT}{\pi\hbar^2},\qquad \eta_n=\frac{\mu-E_n}{k_BT}.$$

The integrand is the derivative of $-\ln(1+e^{\eta_n-x})$. This function vanishes at the upper limit, so

$$N_n=g\ln\left(1+e^{\eta_n}\right).$$

At low density $e^{\eta_n}\ll1$ and the logarithm reduces to $e^{\eta_n}$. The ratio of two populations is then a Boltzmann factor. At $L_*$,

$$\frac{N_2}{N_1}=e^{-1}=0.368 .$$

Higher subbands also hold electrons. Since $E_n-E_1=(n^2-1)k_BT/3$ at this thickness, the fraction in the lowest subband is

$$f_1=\left[\sum_{n=1}^{\infty}e^{-(n^2-1)/3}\right]^{-1}=0.692 .$$

About three electrons in ten are still outside the lowest subband, so $L_*$ lies within a gradual crossover and is not a sharp boundary. A stricter criterion, spacing $3k_BT$, shortens the film by $\sqrt3$ to 14.7 nm. The exponents become $-(n^2-1)$ and the lowest subband holds 0.952 of a dilute population.

## High but finite barriers

Let the barriers have height $V$ and effective mass $m_b$, and let them be thick enough for the wave to die out inside them. The hard-wall result is the limit $V\to\infty$ at fixed masses and temperature. The first correction follows from the phase that the wave acquires at each wall.

Take zero in-plane wavevector. When the two masses differ, the in-plane motion no longer drops out of the spacing exactly.

Place the origin at the centre of the film, so that the walls are at $z=\pm L/2$. For a bound state, $E<V$, the wavenumber inside and the decay constant outside are

$$k=\frac{\sqrt{2mE}}{\hbar},\qquad \kappa=\frac{\sqrt{2m_b(V-E)}}{\hbar}.$$

Adopt the usual matching rule: at each wall $\psi$ is continuous, and so is $\psi'/m$ with the local mass. This keeps the probability current continuous, but it is not the only rule that does. Making $\psi/\sqrt m$ and $\psi'/\sqrt m$ continuous also conserves current, and for the barriers used below it would give 22.8 nm in place of 22.0 nm. The formulas that follow hold for the usual rule. Define

$$r=\frac{km_b}{\kappa m}.$$

An even state is $\cos kz$ inside and decays as $e^{-\kappa z}$ to the right. Dividing the derivative condition by the condition on $\psi$ at $z=L/2$ gives

$$-\frac{k}{m}\tan\frac{kL}{2}=-\frac{\kappa}{m_b}
\quad\Longrightarrow\quad \tan\frac{kL}{2}=\frac1r .$$

Because $\arctan(1/r)=\pi/2-\arctan r$ for positive $r$, this means $kL=n\pi-2\arctan r$ with odd $n$. An odd state, $\sin kz$, gives

$$\frac{k}{m}\cot\frac{kL}{2}=-\frac{\kappa}{m_b}
\quad\Longrightarrow\quad \tan\frac{kL}{2}=-r ,$$

which is the same formula with even $n$. Both families obey

$$kL=n\pi-2\arctan r .$$

Each wall removes a phase $\arctan r$. The wavenumber is lower than for hard walls, and so is the energy.

For $E\ll V$, replace $\kappa$ by its value at the bottom of the band, $\kappa_0=\sqrt{2m_bV}/\hbar$, and replace $\arctan r$ by $r$. Then

$$\arctan r\simeq k\delta,\qquad
\delta=\frac{m_b}{m\kappa_0}=\frac{\hbar\sqrt{m_b}}{m\sqrt{2V}},$$

and the quantization condition becomes

$$kL+2k\delta=n\pi\quad\Longrightarrow\quad k=\frac{n\pi}{L+2\delta}.$$

To this order the film behaves as a hard-wall film of thickness $L+2\delta$. Its spacing is $k_BT$ when $L+2\delta=L_*$, so the physical thickness is

$$L\simeq L_*-2\delta .$$

For $E\ll V$, the length $\delta$ is the distance beyond the wall at which the inside wave, continued along its tangent at the wall, would reach zero. It differs from the decay length $1/\kappa_0$ by the factor $m_b/m$.

The relative size of the correction follows by dividing the two lengths:

$$\frac{2\delta}{L_*}
=\frac{2}{\pi}\,\frac{\sqrt{m_b}}{m\sqrt{2V}}\sqrt{\frac{2mk_BT}{3}}
=\frac2\pi\sqrt{\frac{m_b}{m}}\sqrt{\frac{k_BT}{3V}} .$$

It falls only as $V^{-1/2}$. With the masses held fixed, the barrier must be made four times higher to halve the shift.

For AlGaAs barriers take the rough values $V=0.25$ eV and $m_b=0.09\,m_0$. Then $\delta=1.75$ nm and

$$L\simeq25.52-2(1.75)=22.02\ \text{nm}.$$

The correction is about 14 percent of $L_*$. A numerical root search on the full condition $kL=n\pi-2\arctan r$, for $n=1$ and $2$, gives 21.99 nm.

## Why the next term is small here

The closeness of these two thicknesses depends on the mass ratio. Substituting $k$ and $\kappa$ into $r$ gives

$$r=\sqrt{\frac{m_b}{m}}\sqrt{\frac{E}{V-E}}
\simeq k\delta\left(1+\frac{E}{2V}\right),\qquad
(k\delta)^2=\frac{m_b}{m}\frac EV .$$

With $\arctan r\simeq r-r^3/3$,

$$\arctan r\simeq k\delta\left(1+q\frac EV\right),\qquad
q=\frac12-\frac{m_b}{3m}.$$

The first term of $q$ comes from the slower decay at higher energy, the second from the curvature of the arctangent. They have opposite signs. For the masses used here $q=0.05$, so they nearly cancel.

The effect on the thickness can be followed through. Write $W=L+2\delta$. The condition is now

$$k\left(W+2\delta q\frac EV\right)=n\pi .$$

Let $E_n^{(0)}$ be the hard-wall energy for width $W$. Squaring $k$ and keeping the first power of $q$ gives

$$E_n\simeq E_n^{(0)}\left(1-\frac{4\delta q}{W}\frac{E_n^{(0)}}{V}\right).$$

In the small term it is enough to set $W=L_*$, where the edges are $k_BT/3$ and $4k_BT/3$. The difference of their squares is $(16-1)(k_BT)^2/9=5(k_BT)^2/3$. The spacing condition becomes

$$k_BT\left(\frac{L_*}{W}\right)^2-\frac{4\delta q}{L_*V}\,\frac53(k_BT)^2=k_BT .$$

Dividing by $k_BT$ and solving for $W$ to first order in the small term,

$$W\simeq L_*-\frac{10}{3}\,q\,\delta\,\frac{k_BT}{V}.$$

The last term is about 0.03 nm, which accounts for most of the difference between 22.02 and 21.99 nm. Higher orders supply the rest. Other mass ratios need not give such a cancellation.

The expansion requires the second edge to lie well below the barrier top. Here $E_2/V$ is about 0.14. It fails for low barriers, and the criterion itself loses meaning once the second state is no longer bound. That happens at $E=V$, where $\kappa=0$ and $\arctan r=\pi/2$. For $n=2$ the condition then reads $kL=\pi$, so a second bound state requires

$$V>\frac{\pi^2\hbar^2}{2mL^2}.$$

## A second correction: the band is not parabolic

Return to hard walls and let the band rise less steeply than a parabola, according to

$$E(1+\alpha E)=\frac{\hbar^2k^2}{2m}\equiv X .$$

Take zero in-plane wavevector, because in such a band the in-plane motion no longer drops out of the spacing. With the wave still vanishing at the walls, $k=n\pi/L$ is unchanged. To first order in $\alpha$, $E\simeq X-\alpha X^2$. Put $u=(L_*/L)^2$, so that $X_1=uk_BT/3$ and $X_2=4uk_BT/3$. Then

$$\frac{E_2-E_1}{k_BT}\simeq u-\frac{16-1}{9}\,\alpha k_BT\,u^2
=u-\frac53\,\alpha k_BT\,u^2 .$$

Setting this equal to 1 gives $u\simeq1+\frac53\alpha k_BT$. Since $L=L_*u^{-1/2}$,

$$L\simeq L_*\left(1-\frac56\,\alpha k_BT\right).$$

The upper level is lowered more than the lower one, so the film must be thinner to restore the spacing. For a rough GaAs value $\alpha=0.64$ eV⁻¹ the change is $-1.38$ percent, which gives 25.2 nm. This is a much smaller shift than the one caused by the barriers.

## The estimate beside a real film

A GaAs layer between AlGaAs barriers breaks the hard-wall assumption first. At low electron density this moves the criterion from 25.5 to about 22 nm. If the thickness is instead held at $L_*$, the finite barriers reduce the spacing from 25.85 to 19.96 meV. The mass is also somewhat lower at room temperature than the usual 0.067. A rough value of $0.063\,m_0$ raises the hard-wall thickness to 26.3 nm. These shifts were each found separately, and their combined effect was not computed.

Scattering blurs the levels. A rough mobility $\mu_e=8000$ cm²/Vs gives a time $\tau=m\mu_e/e=0.305$ ps and an energy width $\hbar/\tau=2.2$ meV, about 8 percent of the spacing. This is a measure of size only, since the time that governs mobility need not equal the lifetime of a state.

Electron charge also bends the potential. Suppose a sheet density $N$ is spread evenly through the film and balanced by a gate on one side. By Gauss's law the field grows linearly from zero at the far face to $eN/\varepsilon$ at the gate face. Its mean is half the largest value, and the potential-energy drop is

$$\Delta U=\frac{e^2NL}{2\varepsilon}.$$

To size the effect, replace this curved potential by a uniform tilt with the same drop, keep the hard walls and hold $L=L_*$. The permittivity is taken as 12.9 times that of vacuum. Diagonalizing the tilted film in a basis of 40 hard-wall states gives:

| $N$ (cm⁻²) | $\Delta U$ (meV) | $E_2-E_1$ (meV) |
|---|---:|---:|
| $10^{11}$ | 17.9 | 26.4 |
| $10^{12}$ | 179 | 53.4 |

At $10^{11}$ cm⁻² the drop is about 70 percent of $k_BT$, yet the tilt raises the spacing by only 2 percent. Every hard-wall state has a density symmetric about the middle of the film, so to first order a uniform tilt raises every level by the same $\Delta U/2$. It changes the spacing only from second order onward.

The curved potential does have a first-order effect. With $z$ measured from the far face it is $-\Delta U(z/L)^2$, and the mean of $(z/L)^2$ in hard-wall state $n$ is $1/3-1/(2\pi^2n^2)$. The spacing therefore changes to first order by $-3\Delta U/(8\pi^2)$, or about $-0.7$ meV at $10^{11}$ cm⁻². This slightly outweighs the higher-order rise: diagonalizing the film with the curved potential gives 25.7 meV, just below the flat-film value of 25.85 meV. Letting the charge follow the occupied states, with the mean electrostatic potential found together with it at 300 K, lowers the spacing a little further, to 25.4 meV. At this density the tilt shows that the change is small, but it gets the sign wrong.

At $10^{12}$ cm⁻² both fixed potentials more than double the spacing, to 53.4 meV with the tilt and 59.6 meV with the curved potential. These values are too high, because such a drop pulls the electrons towards the gate and the charge is no longer evenly spread. Finding the charge and the mean electrostatic potential together, at 300 K and with the same hard walls, gives about 39 meV; exchange and correlation are left out, and a zero-temperature local-density estimate of them raises this to about 40 meV. That is still about half as much again as the flat-film value, so the flat-film estimate fails at this density. The figure of 25.5 nm therefore belongs to a lightly populated film with very high walls, and about 22 nm to the same film between the AlGaAs barriers chosen here.
